# The travelling saturation front in a cross-flow etch reactor

**Student:** In the modification step of an etch cycle each site reacts at a rate proportional to the chlorine concentration. I get a coverage $1-e^{-kc_0t}$ all over the wafer. Why should there be a front?

**Lecturer:** Your formula puts the inlet concentration $c_0$ above every site. In cross flow the gas that reaches a site has already lost molecules to the sites upstream, so we must solve for gas and surface together. These are the premises, and they set the range of validity of the results.

1. The wafer forms one wall of a channel of height $h$, from its leading edge $x=0$, the inlet, to its trailing edge $x=L$. The opposite wall is inert, and nothing varies across the width.
2. The flow is steady, laminar and isothermal, with constant density and mean speed $u$. Consumption of the reactant does not change the flow.
3. Mixing across the gap is instantaneous, so the number density $c(x,t)$ of the reactant does not depend on height. Along the channel the reactant is carried by the flow, without diffusion.
4. The wafer has $n_s$ identical sites per unit area, each of which takes one molecule. A fraction $\theta(x,t)$ of them is modified. The reaction is irreversible and first order in both $c$ and $1-\theta$, with rate constant $k$. Nothing desorbs or is etched during the dose.
5. At $t=0$ the channel holds no reactant and $\theta=0$. The inlet concentration is $c_0$ for a pulse of duration $t_p$, and zero afterwards.

## The balance equations

**Student:** Laminar flow has a parabolic profile, and the gas at the wall is at rest. How can you treat that as a plug?

**Lecturer:** Through premise 3. At height $z$ the speed is $U(z)=6u\,(z/h)(1-z/h)$. Since $c$ does not depend on $z$, the number of molecules crossing a section per unit time and width is

$$\int_0^h U(z)\,c\,dz=huc .$$

That is the flux of a plug moving at speed $u$. Now take a slice of length $dx$. Per unit width it holds $hc\,dx$ molecules in the gas and $n_s\theta\,dx$ on the surface, and the sum grows by the net inflow $-hu\,(\partial c/\partial x)\,dx$. Dividing by $h\,dx$ gives

$$\frac{\partial c}{\partial t}+u\frac{\partial c}{\partial x}=-\frac{n_s}{h}\frac{\partial\theta}{\partial t}. \tag{1}$$

Premise 4 supplies the second equation,

$$\frac{\partial\theta}{\partial t}=kc\,(1-\theta). \tag{2}$$

**Student:** And now you drop $\partial c/\partial t$ and call the gas quasi-steady?

**Lecturer:** We keep it and absorb it in a change of variable. Let $\tau=t-x/u$ be the time since the gas front arrived at $x$. A fixed $\tau$ labels the parcel that passed the inlet at time $\tau$. By the chain rule, $\partial/\partial t$ becomes $\partial/\partial\tau$, and $\partial/\partial x$ at fixed $t$ becomes $\partial/\partial x-u^{-1}\partial/\partial\tau$. The two $\tau$ derivatives on the left of (1) cancel, and with (2) we get

$$\left.\frac{\partial c}{\partial x}\right|_\tau=-a\,(1-\theta)\,c,\qquad a=\frac{n_sk}{hu}. \tag{3}$$

Here $a$ is the initial depletion coefficient, the fractional loss of reactant per unit length over a fresh surface.

Equation (3) is homogeneous in $c$, so a parcel that starts empty stays empty. Thus $c=0$ for $\tau<0$ and for $\tau>t_p$. By (2), $\theta$ is still zero at $\tau=0$ and stops changing at $\tau=t_p$.

For the interval between, define

$$T=kc_0\tau,\qquad X=ax,\qquad \phi=\frac{c}{c_0}.$$

So $T$ is the rate constant times the inlet exposure since local gas arrival. Equations (2) and (3) become

$$\frac{\partial\theta}{\partial T}=\phi\,(1-\theta),\qquad \frac{\partial\phi}{\partial X}=-\phi\,(1-\theta), \tag{4}$$

with $\theta(X,0)=0$ and $\phi(0,T)=1$.

## Solving the pair

**Student:** They are still coupled and nonlinear. If you guess a solution, how do I know there is no other?

**Lecturer:** We shall deduce it. Introduce the exposure that a site has actually received,

$$E(X,T)=\int_0^T\phi(X,T')\,dT'.$$

At fixed $X$ the first equation of (4) is linear in $1-\theta$, and with $\theta(X,0)=0$ it integrates to

$$1-\theta=e^{-E}. \tag{5}$$

This is your formula with the local exposure in place of the inlet exposure.

Next, the two equations of (4) together say $\partial\phi/\partial X=-\partial\theta/\partial T$. Integrate this from $0$ to $T$ and use (5):

$$\frac{\partial E}{\partial X}=-\theta=-\left(1-e^{-E}\right),\qquad E(0,T)=T. \tag{6}$$

For each $T$ this is an ordinary differential equation. Put $y=e^E-1$. Then

$$\frac{\partial y}{\partial X}=e^E\frac{\partial E}{\partial X}=-\left(e^E-1\right)=-y .$$

The inlet value is $y=e^T-1$, so $y=(e^T-1)e^{-X}$ and

$$E=\ln\left[1+(e^T-1)e^{-X}\right]. \tag{7}$$

Equation (5) gives $\theta=y/(1+y)$, and the definition of $E$ gives $\phi=\partial E/\partial T=e^{T-X}/(1+y)$. Multiplying numerators and denominators by $e^X$,

$$\boxed{\;\theta=\frac{e^T-1}{e^T+e^X-1},\qquad \frac{c}{c_0}=\frac{e^T}{e^T+e^X-1}\;} \tag{8}$$

for $0\le T\le T_p=kc_0t_p$. Each step was forced by the one before, so there is no other solution.

**Student:** I would still like to see it satisfy (4).

**Lecturer:** Call the denominator $\Delta$. Then $1-\theta=e^X/\Delta$, and differentiation gives

$$\frac{\partial\theta}{\partial T}=\frac{e^{T+X}}{\Delta^2}=-\frac{\partial\phi}{\partial X},$$

which equals $\phi(1-\theta)$. At $X=0$ we have $\phi=1$ and $\theta=1-e^{-T}$, so your formula holds at the leading edge. At $T=0$ we have $\theta=0$ and $\phi=e^{-X}$: the first parcel meets fresh surface all the way and decays exponentially.

## The front

**Student:** A travelling wave depends on one combination $x-vt$. Equation (8) does not.

**Lecturer:** It approaches such a wave, and we can bound the difference. Let $f=e^T/(e^T+e^X)$. Subtraction gives

$$f-\theta=\frac{e^X}{\Delta(\Delta+1)},\qquad \phi-f=\frac{e^T}{\Delta(\Delta+1)} .$$

Both are positive and their sum is $1/\Delta$. For $X\ge0$ we have $\Delta\ge e^T$, so $\theta$ and $\phi$ each differ from $f$ by less than $e^{-T}$.

In laboratory variables $X-T=(a+kc_0/u)\,x-kc_0t$. Therefore

$$f=\frac{1}{1+e^{(x-vt)/w}},\qquad v=\frac{u\,hc_0}{n_s+hc_0},\qquad w=\frac{hu}{k\,(n_s+hc_0)}. \tag{9}$$

This profile moves at speed $v<u$ without changing shape. It falls from $9/10$ to $1/10$ between $x-vt=-w\ln9$ and $+w\ln9$, a width of $2w\ln9$.

**Student:** The rate constant has dropped out of $v$. Surely a faster reaction drives a faster front.

**Lecturer:** It makes a narrower one, since $w\propto1/k$. Rewrite the speed as $huc_0=v\,(n_s+hc_0)$. The left side is the supply per unit time and width. The right side is what an advance at speed $v$ requires: $n_s$ molecules per unit area for the sites and $hc_0$ to fill the gap. That count contains no rate constant.

The rate constant does enter the time at which a point is half covered. By (8), $\theta=1/2$ means $e^T=1+e^X$. For a pulse long enough to reach this value,

$$t_{1/2}=\frac xu+\frac{\ln(1+e^{ax})}{kc_0}=\frac xv+\frac{\ln(1+e^{-ax})}{kc_0}, \tag{10}$$

where we used $1/v=1/u+a/(kc_0)$. The delay behind $x/v$ tends to zero as $ax$ grows.

## Reading the outlet and choosing the pulse

**Student:** Suppose my one sensor measures the gas at the trailing edge. Can it separate $k$ from $n_s$?

**Lecturer:** Yes, if $c_0$, $h$, $u$ and $L$ are known. Write $X_L=aL$ and let $\phi_L$ be the relative concentration there. From (8), $\phi_L/(1-\phi_L)=e^T/(e^{X_L}-1)$, so while the pulse passes

$$\ln\frac{\phi_L}{1-\phi_L}=kc_0\left(t-\frac Lu\right)-\ln\left(e^{X_L}-1\right). \tag{11}$$

This is a straight line in time. Its slope gives $k$, its value at $t=L/u$ gives $X_L$, and then $n_s=huX_L/(kL)$.

**Student:** And how long must I dose? The trailing edge gets its gas late, so I should add the transit time.

**Lecturer:** The end of the pulse arrives late by the same amount. Every point sees gas for a time $t_p$, and the final coverage is (8) at $T=T_p$. It decreases with $X$, so the trailing edge decides. Setting $\theta=\theta_*$ there, for a target $\theta_*$, gives $e^{T_p}=1+e^{X_L}\theta_*/(1-\theta_*)$. Take the logarithm and extract $X_L$:

$$t_p=\frac{n_sL}{huc_0}+\frac{1}{kc_0}\ln\left(\frac{\theta_*}{1-\theta_*}+e^{-X_L}\right). \tag{12}$$

The first term is the time needed to deliver one molecule per site. The second carries the dependence on the rate constant and the target.

**Student:** Then some of the reactant leaves unused.

**Lecturer:** Per unit width, $huc_0t_p=(hu/k)\,T_p$ molecules enter, and $hu\int c\,d\tau=(hu/k)\,E(X_L,T_p)$ leave. By (6) the difference is $n_s\int_0^L\theta\,dx$, the amount on the wafer. By (5), $E(X_L,T_p)=-\ln(1-\theta_*)$ for the pulse (12), so the fraction used is

$$\eta=1+\frac{\ln(1-\theta_*)}{T_p}. \tag{13}$$

## Chlorine over a germanium wafer

**Student:** What does that give for chlorinating germanium?

**Lecturer:** Take a strip of length $L$ = 300 mm along the wafer's centre line, with $h$ = 5 mm and $u$ = 2 m/s. The gas temperature is $T_g$ = 400 K. The carrier brings Cl₂, of mass $m$ = 70.9 amu, at a partial pressure $p$ = 0.5 Pa.

We model a site as a pair of surface atoms that takes one Cl₂ molecule according to premise 4. We assume $n_s$ = 3 × 10¹⁴ cm⁻² and assume a reaction probability $s$ = 0.003 per collision with a free site. The results belong to this model surface and are not measured properties of germanium.

For an ideal gas, $c_0=p/(k_BT_g)$ = 9.05 × 10¹³ cm⁻³. With a Maxwell distribution at the wall, the impinging flux is $c\bar v/4$, where $\bar v=\sqrt{8k_BT_g/(\pi m)}$ = 346 m/s. Equating the reaction rates per unit area, $n_skc(1-\theta)=s(1-\theta)\,c\bar v/4$, gives

$k=s\bar v/(4n_s)$ = 8.64 × 10⁻¹⁴ cm³/s.

Hence $kc_0$ = 7.82 s⁻¹, $1/a$ = 38.6 mm and $X_L$ = 7.78. The gas crosses the wafer in 0.150 s. The wave (9) moves at $v$ = 0.262 m/s and has a width $2w\ln9$ = 147 mm.

At $t$ = 0.6 s, with the pulse still on, equation (8) gives:

| $x$ | $X$ | $T$ | $\theta$ | $c/c_0$ |
|---|---|---|---|---|
| $0$ | 0 | 4.69 | 0.991 | 1 |
| $L/4$ | 1.94 | 4.40 | 0.920 | 0.932 |
| $L/2$ | 3.89 | 4.11 | 0.550 | 0.560 |
| $3L/4$ | 5.83 | 3.81 | 0.115 | 0.118 |
| $L$ | 7.78 | 3.52 | 0.0136 | 0.0140 |

By (10) the half-covered point is then at 156.8 mm, less than a millimetre behind $vt$ = 157.3 mm.

**Student:** For a target $\theta_*$ = 0.99, my formula would have prescribed a pulse of $-\ln(1-\theta_*)/(kc_0)$ = 0.589 s.

**Lecturer:** That pulse brings the leading edge to the target and leaves the trailing edge at a coverage of 0.040. Equation (12) requires 0.994 s for the supply term and 0.587 s for the second term, so $t_p$ = 1.581 s. With this pulse the whole strip reaches at least the target coverage, and by (13) a fraction 0.628 of the chlorine supplied ends up on the wafer.